# Cost of pair augmentation in ultrasoft exact exchange versus norm-conserving potentials: test program

```python
# Flop cost of applying exact exchange to all occupied orbitals: ultrasoft (US) vs norm-conserving (NC).
# rho_ij = psi_i* psi_j + sum Q_ab b*_ia b_jb;  Vx psi_j = -sum_i [v_ij psi_i + sum beta_a b_ib int Q_ab v_ij]
# N atoms, No orbitals, n projectors/atom, nq=n(n+1)/2, Ns/Nd soft/dense FFT points, Ms/Md G vectors in
# their spheres, P grid points in all augmentation spheres, eta = speed factor of matrix products.
# Claims: cost formulas c_nc, c_g (G-space pairs), c_r (real-space pairs), c_f (sum over i done first; building U is not included),
# and closed-form crossovers N_G (Lambert W-1), N_R, E_NC* (Lambert W0). Counts are tested by running
# the algorithms on arrays that tally every arithmetic operation. Atomic units inside.
import numpy as np
from scipy.special import lambertw
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
HA = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10
rng = np.random.default_rng(1); pi = np.pi; lg = np.log2

class Counted(np.ndarray):
    total = 0; gemm = 0
    def __array_ufunc__(self, ufunc, method, *inputs, out=None, **kw):
        assert method == '__call__'
        raw = [np.asarray(x) for x in inputs]
        if out is not None: kw['out'] = tuple(np.asarray(o) for o in out)
        res = np.asarray(ufunc(*raw, **kw)); k = sum(np.iscomplexobj(x) for x in raw)
        if ufunc is np.multiply: f = (1, 2, 6)[k]*res.size
        elif ufunc in (np.add, np.subtract): f = (1, 1, 2)[k]*res.size
        elif ufunc is np.matmul:
            f = (2, 4, 8)[k]*res.size*raw[0].shape[-1]; Counted.gemm += f
        elif ufunc in (np.conjugate, np.negative): f = 0
        else: raise TypeError(ufunc)
        Counted.total += f
        return out[0] if out is not None else res.view(Counted)
C = lambda x: np.asarray(x).view(Counted)
zeros = lambda *s: C(np.zeros(s, complex))
def realmat(T, z):  # real matrix times complex vector
    return C(np.ascontiguousarray(T @ z.view(float).reshape(-1, 2)).view(complex).ravel())
def fft3(x, g, sign):  # unnormalised radix-2 3D FFT
    for _ in range(3):
        X = x.reshape(-1, 1, g)
        while X.shape[1] < g:
            m, hf = X.shape[1], X.shape[2]//2
            t = np.exp(sign*1j*pi*np.arange(m)/m)[None, :, None]*X[:, :, hf:]
            X = C(np.concatenate([X[:, :, :hf]+t, X[:, :, :hf]-t], axis=1))
        x = X.reshape(g, g, g).transpose(2, 0, 1)
    return x.reshape(-1)
def tally(fun):
    Counted.total = Counted.gemm = 0; r = fun(); return r, Counted.total, Counted.gemm
def ints(R):
    a = np.arange(-int(R)-1, int(R)+2)
    v = np.stack(np.meshgrid(a, a, a, indexing='ij'), -1).reshape(-1, 3)
    return v[(v**2).sum(1) < R*R]
flat = lambda v, g: np.ravel_multi_index(tuple((v % g).T), (g,)*3)

small = lambda n, nq: 14*n*n+14*nq+2*n
c_nc = lambda N, M: N*(10*lg(N)+14)+2*M
c_g = lambda Ns, Md, nat, n, nq, eta: Ns*(10*lg(Ns)+14)+2*Md+nat*((8*nq/eta+14)*Md+small(n, nq))
c_r = lambda Nd, Md, P, nat, n, nq, eta: c_nc(Nd, Md)+P*(8*nq/eta+2)+nat*small(n, nq)
c_f = lambda Ns, Ms, nat, no, n, nq, eta: (no*no*c_nc(Ns, Ms)+(24*n*nat*no*Ns+16*no*(n*nat)**2
    + 4*n**4*nat**2)/eta+nat*nq*(2*Ms+5*Ns*lg(Ns))+4*n*n*nat*Ns+2*no*Ns+4*n*nat*no)
c_u = lambda Md, nat, nq: nat**2*(4*nq*nq+2*nq)*Md

x = rng.normal(size=4096)+1j*rng.normal(size=4096)
y, cnt, _ = tally(lambda: fft3(C(x), 16, -1))
assert np.allclose(np.asarray(y), np.fft.fftn(x.reshape(16, 16, 16)).ravel()) and cnt == 5*4096*12

# toy cell: s,p Gaussian augmentation functions, erfc-screened kernel
L, gs, gd, gr, s, rc, om = 8.0, 16, 32, 40, 0.625, 2.75, 0.3
V = L**3; Ns, Nd = gs**3, gd**3; n = 4; ra, rb = np.triu_indices(n); nq = len(ra)
qi = np.zeros((n, n), int); qi[ra, rb] = qi[rb, ra] = np.arange(nq)
ph = np.array([1, -1j, -1])[(ra > 0)*1+(rb > 0)*1]; half = np.where(ra == rb, 0.5, 1.0)
A = rng.uniform(0.5, 1.5, (n, n)); A = (A+A.T)/(4*pi**1.5*s**3)
def kern(G2):
    z = np.where(G2 > 0, G2, 1.0); return np.where(G2 > 0, -4*pi/z*np.expm1(-z/(4*om*om)), pi/om**2)
def qreal(d):
    p = np.vstack([np.ones(len(d)), d.T/s]); return A[ra, rb][:, None]*p[ra]*p[rb]*np.exp(-(d**2).sum(1)/s**2)
nw, nd = ints(4), ints(16); soft = (nd**2).sum(1) < 64
G = 2*pi/L*nd; K = kern((G**2).sum(1)); Md, Ms = len(nd), soft.sum(); i_s, i_d = flat(nd[soft], gs), flat(nd, gd)
t = np.vstack([np.ones(Md), s*G.T/2])
RG = A[ra, rb][:, None]*(t[ra]*t[rb]-0.5*((ra == rb) & (ra > 0))[:, None])*pi**1.5*s**3*np.exp(-(s*s/4)*(G**2).sum(1))
def togrid(c, g):
    a = np.zeros((len(c), g**3), complex); a[:, flat(nw, g)] = c
    return np.fft.ifftn(a.reshape(-1, g, g, g), axes=(1, 2, 3)).reshape(len(c), -1)*g**3/np.sqrt(V)
def fromgrid(a, g):
    f = np.fft.fftn(np.asarray(a).reshape(-1, g, g, g), axes=(1, 2, 3)).reshape(len(a), -1)
    return f[:, flat(nw, g)]*np.sqrt(V)/g**3
def pack(bi, bj, w):
    o = np.conj(bi)[:, None]*bj[None, :]; return (o[ra, rb]+o[rb, ra])*w

for nat, no in ((2, 2), (3, 3)):
    pos = rng.uniform(0, L, (nat, 3)); S = np.exp(-1j*pos @ G.T)
    rnd = lambda m: (lambda z: z/np.linalg.norm(z, axis=1)[:, None])(rng.normal(size=(m, len(nw)))+1j*rng.normal(size=(m, len(nw))))
    c, beta, dc = rnd(no), 10*rnd(nat*n), rnd(no)
    b = C((c @ beta.conj().T).reshape(no, nat, n)); ps, pd = C(togrid(c, gs)), C(togrid(c, gd))
    ar = np.arange(gr); rr = np.stack(np.meshgrid(ar, ar, ar, indexing='ij'), -1).reshape(-1, 3)
    Qref = np.vstack([qreal((rr*L/gr-p+L/2) % L-L/2)[qi.ravel()] for p in pos])
    n2 = (((rr+gr//2) % gr-gr//2)**2).sum(1); Kref = kern(n2*(2*pi/L)**2)
    def energy(cc, aug=1.0, cut=1e9):  # definition, finer grid, library FFT
        bb = (cc @ beta.conj().T).reshape(no, nat, n); p = togrid(cc, gr); e = 0
        for i in range(no):
            for j in range(no):
                w = aug*(bb[i].conj()[:, :, None]*bb[j][:, None, :]).ravel()
                rho = p[i].conj()*p[j]+w.real @ Qref+1j*(w.imag @ Qref)
                e -= 0.5*V*np.sum(Kref*(n2 < cut)*abs(np.fft.fftn(rho.reshape(gr, gr, gr)).ravel()/gr**3)**2)
        return e
    sph = []
    for p in pos:
        v = np.rint(p*gd/L).astype(int)+ints(rc*gd/L+1); d = v*L/gd-p; k = (d**2).sum(1) < rc*rc
        sph.append((flat(v[k], gd), qreal(d[k])))
    P = sum(len(u[0]) for u in sph); T = RG*Ns/V; Ks, Kg, Kd = K[soft]/Ns, K/Ns, K/Nd
    wa, wi, wra, wri = ph*half, ph.conj()*V/Ns, half+0j, np.full(nq, V/Nd+0j)
    def route_nc():
        acc = zeros(no, Ns)
        for i in range(no):
            for j in range(no):
                g = zeros(Ns); g[i_s] = fft3(np.conj(ps[i])*ps[j], gs, -1)[i_s]*Ks
                acc[j] -= fft3(g, gs, 1)*ps[i]
        return acc, zeros(no, nat, n), gs
    def route_g():
        acc, d = zeros(no, Ns), zeros(no, nat, n)
        for i in range(no):
            for j in range(no):
                r = zeros(Md); r[soft] = fft3(np.conj(ps[i])*ps[j], gs, -1)[i_s]
                for I in range(nat): r += realmat(T.T, pack(b[i, I], b[j, I], wa))*S[I]
                v = r*Kg
                for I in range(nat): d[j, I] -= (realmat(T, v*S[I].conj())*wi)[qi] @ b[i, I]
                g = zeros(Ns); g[i_s] = v[soft]; acc[j] -= fft3(g, gs, 1)*ps[i]
        return acc, d, gs
    def route_r():
        acc, d = zeros(no, Nd), zeros(no, nat, n)
        for i in range(no):
            for j in range(no):
                r = np.conj(pd[i])*pd[j]
                for I, (ix, Q) in enumerate(sph): r[ix] += realmat(Q.T, pack(b[i, I], b[j, I], wra))
                g = zeros(Nd); g[i_d] = fft3(r, gd, -1)[i_d]*Kd; v = fft3(g, gd, 1)
                for I, (ix, Q) in enumerate(sph): d[j, I] -= (realmat(Q, v[ix])*wri)[qi] @ b[i, I]
                acc[j] -= v*pd[i]
        return acc, d, gd
    wt = {(I, J): K*S[I].conj()*S[J]/V for I in range(nat) for J in range(nat)}
    Uq, cu, _ = tally(lambda: {k: np.asarray((C(RG)*w) @ RG.T) for k, w in wt.items()})
    assert cu == c_u(Md, nat, nq)
    U = {k: (ph.conj()[:, None]*u*ph).real[qi][:, :, qi].transpose(0, 3, 1, 2).reshape(n*n, n*n) for k, u in Uq.items()}
    KR = C(K[soft]*RG[:, soft]/V); Sph = S[:, None, soft]*ph[None, :, None]
    def route_f():
        acc = route_nc()[0]; bf = b.reshape(no, -1); phi = np.conj(bf).T @ ps; chi = zeros(nat*n, Ns)
        for I in range(nat):
            for q in range(nq):
                g = zeros(Ns); g[i_s] = KR[q]*Sph[I, q]; w = fft3(g, gs, 1).real
                chi[I*n+rb[q]] += w*phi[I*n+ra[q]]
                if ra[q] != rb[q]: chi[I*n+ra[q]] += w*phi[I*n+rb[q]]
        acc -= bf @ chi
        Pm = bf.T @ np.conj(bf); Km = zeros(nat*n, nat*n)
        for (I, J), u in U.items():
            Km[I*n:I*n+n, J*n:J*n+n] = realmat(u, Pm[I*n:I*n+n, J*n:J*n+n].flatten()).reshape(n, n)
        return acc, -((ps @ np.conj(chi).T)*(V/Ns)+bf @ Km.T), gs
    sg = no*no*nat*8*n*n; e = 1e-4; res = {}
    for name, fun, form, extra, aug in (
            ('NC', route_nc, lambda h: no*no*c_nc(Ns, Ms), 0, 0.0),
            ('G', route_g, lambda h: no*no*c_g(Ns, Md, nat, n, nq, h), sg, 1.0),
            ('R', route_r, lambda h: no*no*c_r(Nd, Md, P, nat, n, nq, h), sg, 1.0),
            ('F', route_f, lambda h: c_f(Ns, Ms, nat, no, n, nq, h), 0, 1.0)):
        (acc, d, g), tot, gm = tally(fun)
        vx = fromgrid(acc, g)+np.asarray(d).reshape(no, -1) @ beta; res[name] = vx
        E = energy(c, aug); fd = (energy(c+e*dc, aug)-energy(c-e*dc, aug))/(2*e)
        e1 = abs(np.vdot(c, vx).real/(2*E)-1); e2 = abs(2*np.vdot(dc, vx).real/fd-1)
        assert e1 < 1e-6 and e2 < 1e-5
        assert abs(tot-form(1)) < 0.5 and abs(gm-extra-(form(1)-form(np.inf))) < 0.5
        print(f'toy N={nat} No={no} {name}: counted {tot} flop, formula {form(1):.0f}, errE {e1:.0e}, errFD {e2:.0e}')
    for k in 'RF': assert np.linalg.norm(res[k]-res['G']) < 1e-5*np.linalg.norm(res['G'])
    E = energy(c); cutoff = abs(energy(c, cut=64)/E-1)
    assert cutoff > 1e-6 and cutoff > 100*abs(np.vdot(c, res['G']).real/(2*E)-1)
    print(f'toy N={nat}: relative error of Ex with Q cut at the soft sphere {cutoff:.1e}')
print(f'toy sizes: n={n}, Ns={Ns}, Nd={Nd}, Ms={Ms}, Md={Md}, P(N=3)={P}')

# independent augmentation functions: numerical rank vs sum of (2L+1)
u = rng.normal(size=(3, 200)); X, Y, Z = u/np.linalg.norm(u, axis=0)
Ylm = [[X**0], [X, Y, Z], [X*Y, Y*Z, Z*X, X*X-Y*Y, 3*Z*Z-1]]; rank = {}
for nb, ls in ((8, [0, 0, 1, 1]), (18, [0, 0, 1, 1, 2, 2])):
    prs = [(p, q) for i, p in enumerate(ls) for q in ls[i:]]
    rank[nb] = sum(np.linalg.matrix_rank(np.array([f*g for f in Ylm[p] for g in Ylm[q]]), tol=1e-9) for p, q in prs)
    assert rank[nb] == sum(2*l+1 for p, q in prs for l in range(q-p, p+q+1, 2))
    print(f'n={nb}: nq={nb*(nb+1)//2}, independent functions {rank[nb]}, s={small(nb, nb*(nb+1)//2)} flop')

# worked example with round model parameters
Oat, RC, EUS, ERHO, ENC = 12.0, 1.2, 400.0, 4000.0, 1200.0
print(f'inputs: Omega_at={Oat} A^3, rc={RC} A, E_US={EUS} eV, E_rho={ERHO} eV, E_NC={ENC} eV')
gmax = lambda Edens: np.sqrt(2*Edens/HA)/BOHR
npts = lambda N, Edens: N*Oat*(gmax(Edens)/pi)**3
nu = npts(1, 4*EUS); xi = (ENC/EUS)**1.5; de = (ERHO/4/EUS)**1.5; f = 4*pi*RC**3/3/Oat
al, ka = 10/np.log(2), 14+pi/3
print(f'G soft {gmax(4*EUS):.2f}, dense {gmax(ERHO):.2f}, NC {gmax(4*ENC):.2f} 1/A')
print(f'nu={nu:.0f}, xi={xi:.3f}, delta={de:.3f}, f={f:.3f}, alpha={al:.3f}, kappa={ka:.3f}')
print(f'per atom: Nd={de*nu:.0f}, N_NC={xi*nu:.0f}, Md={pi/6*de*nu:.0f}, P={f*de*nu:.0f}; delta/xi={de/xi:.3f}')
def lattice(N, Edens):
    R = gmax(Edens)*(N*Oat)**(1/3)/(2*pi); return (2*int(R)+1)**3, len(ints(R))
Ml = lattice(16, ERHO)[1]; rh = RC*gmax(ERHO)/pi
Pl = int((((ints(rh+2)-rng.uniform(0, 1, 3))**2).sum(1) < rh*rh).sum())
assert abs(Ml/(pi/6*npts(16, ERHO))-1) < 0.01 and abs(Pl/(f*de*nu)-1) < 0.02
print(f'lattice counts: Md(N=16)={Ml} vs {pi/6*npts(16, ERHO):.0f}; P={Pl}')
NC = lambda N, E=ENC: c_nc(npts(N, 4*E), pi/6*npts(N, 4*E))
def estar(cost, N):
    Es = EUS*(cost/(al*lambertw(cost/al*np.exp(ka/al)).real)/(nu*N))**(2/3)
    assert abs(brentq(lambda E: NC(N, E)-cost, 10, 1e7, xtol=1e-9)/Es-1) < 1e-8
    return Es
print('NC cost per pair (Mflop): '+', '.join(f'N={N}: {NC(N)/1e6:.2f}' for N in (1, 16, 128)))
for n, oa in ((18, 8), (8, 4)):
    nq = n*(n+1)//2
    for eta in (1, 10):
        CG = lambda N, q=nq: c_g(nu*N, pi/6*npts(N, ERHO), N, n, q, eta)
        CR = lambda N, q=nq: c_r(npts(N, ERHO), pi/6*npts(N, ERHO), f*npts(N, ERHO), N, n, q, eta)
        CF = lambda N: c_f(nu*N, pi/6*nu*N, N, oa*N, n, nq, eta)/(oa*N)**2
        a = pi/6*de*(8*nq/eta+14); cc = al*(xi-1)
        bb = xi*(al*np.log(xi*nu)+ka)-al*np.log(nu)-14-pi*de/3-small(n, nq)/nu
        NG = -cc/a*lambertw(-a/cc*np.exp(-bb/cc), -1).real
        assert abs(brentq(lambda N: (CG(N)-NC(N))/N, 0.05, 1e4, xtol=1e-12)/NG-1) < 1e-8
        lnR = (de*(al*np.log(de*nu)+ka+f*(8*nq/eta+2))+small(n, nq)/nu-xi*(al*np.log(xi*nu)+ka))/(al*(xi-de))
        assert abs(brentq(lambda z: (CR(np.exp(z))-NC(np.exp(z)))/np.exp(z), -40, 400)-lnR) < 1e-6
        first = next(N for N in range(1, 20) if c_g(lattice(N, 4*EUS)[0], lattice(N, ERHO)[1], N, n, nq, eta)
                     > c_nc(*lattice(N, 4*ENC)))
        assert abs(first-np.ceil(NG)) <= (0 if n == 18 else 1)  # integer grid sides can shift costs by 10% or more; the crossing depends on the rule for choosing them
        print(f'n={n} No/N={oa} eta={eta}: A={a:.1f} B={bb:.1f} C={cc:.1f} N_G={NG:.2f} (scan {first}) log10 N_R={lnR/np.log(10):.2f}')
        for N in (1, 16, 128):
            print(f'  N={N}: ratio to NC G {CG(N)/NC(N):.2f} R {CR(N)/NC(N):.2f} F {CF(N)/NC(N):.2f};'
                  f' E_NC* G {estar(CG(N), N):.0f} R {estar(CR(N), N):.0f} F {estar(CF(N), N):.0f} eV')
        print(f'  N=16, nq->{rank[n]}: ratio G {CG(16, rank[n])/NC(16):.2f} R {CR(16, rank[n])/NC(16):.2f}')
        if n == 18 and eta == 1:
            N = 16; p2 = (oa*N)**2/1e12
            print(f'  N=16 total Tflop: NC {NC(N)*p2:.2f} G {CG(N)*p2:.1f} R {CR(N)*p2:.2f} F {CF(N)*p2:.2f}')
            print(f'  N=16 build of U / one NC application {c_u(pi/6*npts(N, ERHO), N, nq)/(NC(N)*p2*1e12):.2f}')
            Ndn = npts(N, ERHO); once = 10*Ndn*lg(Ndn)+16*n*N*pi/48*nu*N
            print(f'  N=16 once-per-orbital work / NC application {once/(oa*N*NC(N)):.3f}')
print('OK')
```

It prints:

```
toy N=2 No=2 NC: counted 2212280 flop, formula 2212280, errE 7e-16, errFD 8e-09
toy N=2 No=2 G: counted 15172392 flop, formula 15172392, errE 2e-13, errFD 2e-09
toy N=2 No=2 R: counted 25295176 flop, formula 25295176, errE 5e-08, errFD 1e-07
toy N=2 No=2 F: counted 9331344 flop, formula 9331344, errE 2e-13, errFD 2e-09
toy N=2: relative error of Ex with Q cut at the soft sphere 3.4e-04
toy N=3 No=3 NC: counted 4977630 flop, formula 4977630, errE 7e-16, errFD 2e-08
toy N=3 No=3 G: counted 48583296 flop, formula 48583296, errE 8e-13, errFD 5e-09
toy N=3 No=3 R: counted 61017822 flop, formula 61017822, errE 1e-07, errFD 1e-07
toy N=3 No=3 F: counted 16842834 flop, formula 16842834, errE 8e-13, errFD 5e-09
toy N=3: relative error of Ex with Q cut at the soft sphere 1.1e-03
toy sizes: n=4, Ns=4096, Nd=32768, Ms=2103, Md=17071, P(N=3)=16714
n=8: nq=36, independent functions 33, s=1416 flop
n=18: nq=171, independent functions 138, s=6966 flop
inputs: Omega_at=12.0 A^3, rc=1.2 A, E_US=400.0 eV, E_rho=4000.0 eV, E_NC=1200.0 eV
G soft 20.49, dense 32.40, NC 35.49 1/A
nu=3331, xi=5.196, delta=3.953, f=0.603, alpha=14.427, kappa=15.047
per atom: Nd=13165, N_NC=17306, Md=6893, P=7941; delta/xi=0.761
lattice counts: Md(N=16)=110483 vs 110295; P=7939
NC cost per pair (Mflop): N=1: 2.70, N=16: 54.23, N=128: 500.28
n=18 No/N=8 eta=1: A=2860.3 B=672.5 C=60.5 N_G=0.20 (scan 1) log10 N_R=74.07
  N=1: ratio to NC G 3.70 R 4.78 F 0.45; E_NC* G 2676 R 3132 F 743 eV
  N=16: ratio to NC G 45.15 R 3.96 F 0.24; E_NC* G 13019 R 2827 F 492 eV
  N=128: ratio to NC G 312.17 R 3.53 F 0.22; E_NC* G 45257 R 2651 F 466 eV
  N=16, nq->138: ratio G 36.56 R 3.34
  N=16 total Tflop: NC 0.89 G 40.1 R 3.52 F 0.21
  N=16 build of U / one NC application 3.73
  N=16 once-per-orbital work / NC application 0.008
n=18 No/N=8 eta=10: A=312.1 B=672.5 C=60.5 N_G=2.32 (scan 3) log10 N_R=2.99
  N=1: ratio to NC G 0.55 R 1.15 F 0.39; E_NC* G 838 R 1309 F 679 eV
  N=16: ratio to NC G 5.08 R 1.07 F 0.19; E_NC* G 3305 R 1253 F 428 eV
  N=128: ratio to NC G 34.22 R 1.03 F 0.18; E_NC* G 11119 R 1223 F 409 eV
  N=16, nq->138: ratio G 4.22 R 1.01
n=8 No/N=4 eta=1: A=625.1 B=674.2 C=60.5 N_G=1.09 (scan 1) log10 N_R=11.68
  N=1: ratio to NC G 0.94 R 1.60 F 0.41; E_NC* G 1155 R 1597 F 696 eV
  N=16: ratio to NC G 10.00 R 1.43 F 0.23; E_NC* G 5049 R 1496 F 481 eV
  N=128: ratio to NC G 68.35 R 1.34 F 0.21; E_NC* G 17239 R 1440 F 459 eV
  N=16, nq->33: ratio G 9.22 R 1.37
n=8 No/N=4 eta=10: A=88.6 B=674.2 C=60.5 N_G=9.12 (scan 9) log10 N_R=-3.28
  N=1: ratio to NC G 0.28 R 0.83 F 0.35; E_NC* G 550 R 1073 F 639 eV
  N=16: ratio to NC G 1.57 R 0.82 F 0.19; E_NC* G 1585 R 1059 F 424 eV
  N=128: ratio to NC G 9.84 R 0.81 F 0.18; E_NC* G 5055 R 1052 F 408 eV
  N=16, nq->33: ratio G 1.49 R 0.81
OK
```
